# Tunnelling through a GaAs/AlGaAs barrier with position-dependent mass

An undoped AlGaAs layer occupies $0<z<d$ between two identical n-type GaAs leads. The effective mass is $m_w$ in the leads and $m_b$ in the barrier, and the conduction-band edge is $0$ in the leads and $V_0$ in the barrier. Both bands are isotropic and parabolic, the interfaces are abrupt, the bias is vanishingly small, and there is no scattering. The envelope function obeys the BenDaniel-Duke equation

$$-\frac{\hbar^2}{2}\nabla\cdot\left(\frac{1}{m(z)}\nabla\Psi\right)+V(z)\Psi=E\Psi .$$

An electron arrives with transverse wave vector $\mathbf q$ and longitudinal wave number $k$. Define its lead energies and the mass ratio by

$$E_z=\frac{\hbar^2k^2}{2m_w},\qquad E_p=\frac{\hbar^2q^2}{2m_w},\qquad E=E_z+E_p,\qquad r=\frac{m_w}{m_b}.$$

For numbers, use these rough typical values for Al$_{0.3}$Ga$_{0.7}$As on GaAs: $m_w=0.067\,m_0$, $m_b=0.092\,m_0$, $V_0=0.25$ eV, $d=8$ nm and electron density $n=10^{18}$ cm$^{-3}$. Also $\hbar^2/2m_0=0.0381$ eV nm².

## Part (a)

**Question.** Find the matching conditions and the decay constant $\kappa$ in the barrier. What barrier height does an electron of given $E_z$ meet?

**Answer.** The structure is uniform in the plane, so $\mathbf q$ is conserved and $\Psi=e^{i\mathbf q\cdot\boldsymbol\rho}\psi(z)$, where $\boldsymbol\rho$ is the in-plane position. This gives

$$-\frac{\hbar^2}{2}\left(\frac{\psi'}{m}\right)'+\left[V+\frac{\hbar^2q^2}{2m}\right]\psi=E\psi .$$

Integrate over a small interval across an interface. All terms without the outer derivative are finite, so their integral vanishes with the interval. Hence $\psi'/m$ is continuous. Then $\psi'$ is finite, so $\psi$ is continuous too. The current density $\hbar\,\mathrm{Im}(\psi^*\psi'/m)$ is therefore continuous.

In the barrier $\psi''=\kappa^2\psi$, with

$$\kappa^2=\frac{2m_b}{\hbar^2}(V_0-E)+q^2 .$$

Since $q^2=2m_wE_p/\hbar^2=(2m_b/\hbar^2)\,rE_p$, inserting $E=E_z+E_p$ gives

$$\kappa^2=\frac{2m_b}{\hbar^2}U,\qquad U=V_{\rm eff}-E_z,\qquad V_{\rm eff}=V_0-(1-r)E_p .$$

The transverse motion costs $E_p$ in the lead but $rE_p$ in the barrier. If $m_b>m_w$, the difference becomes available to the longitudinal motion, and the effective barrier is lower. If $m_b<m_w$, it is higher. This comparison holds $E_z$ fixed.

## Part (b)

**Question.** Derive the transmission probability $T$ for $U>0$, and its form for a thick barrier. Where does the mass ratio appear?

**Answer.** Take

$$\psi=\begin{cases}e^{ikz}+\rho_r e^{-ikz}, & z<0\\ t\,e^{ik(z-d)}, & z>d.\end{cases}$$

At $z=d$ the barrier function must have value $t$, and its $\psi'/m_b$ must equal $ikt/m_w$. With

$$\beta=\frac{m_w\kappa}{m_bk}=\frac{r\kappa}{k},$$

both conditions are met by

$$\psi=t\left[\cosh\kappa(z-d)+\frac{i}{\beta}\sinh\kappa(z-d)\right],\qquad 0<z<d .$$

Write $C=\cosh\kappa d$ and $S=\sinh\kappa d$. Continuity of $\psi$ at $z=0$ gives

$$1+\rho_r=t\left(C-\frac{i}{\beta}S\right).$$

Continuity of $\psi'/m$ gives $(ik/m_w)(1-\rho_r)=(\kappa t/m_b)(-S+iC/\beta)$. Dividing by $ik/m_w$ multiplies the right side by $\beta/i$:

$$1-\rho_r=t\,(C+i\beta S).$$

Adding the two equations removes $\rho_r$:

$$2=t\left[2C+i\left(\beta-\frac1\beta\right)S\right].$$

The leads are identical, so $T=|t|^2$. Using $C^2=1+S^2$ and $1+\tfrac14(\beta-1/\beta)^2=\tfrac14(\beta+1/\beta)^2$,

$$\frac1T=1+\frac14\left(\beta+\frac1\beta\right)^2\sinh^2\kappa d .$$

For $\kappa d\gg1$, $\sinh^2\kappa d\to e^{2\kappa d}/4$. Since $(\beta+1/\beta)^2\ge4$, the leading 1 is then negligible. From the definitions, $\beta^2=r^2(m_bU)/(m_wE_z)=rU/E_z$, so

$$T\simeq\frac{16\beta^2}{(1+\beta^2)^2}e^{-2\kappa d}=\frac{16\,rE_zU}{(E_z+rU)^2}\,e^{-2\kappa d}.$$

The ratio $r$ enters the prefactor through the matching. It also enters the exponent through $U$ when $E_p\neq0$, and $m_b$ itself appears there through $\kappa$. The prefactor reaches its maximum, 4, at $\beta=1$.

The thick form fails as $U\to0$, where it wrongly vanishes. There $\sinh(\kappa d)/\kappa\to d$, and the full formula gives $T\to[1+k^2d^2/(4r^2)]^{-1}$.

## Part (c)

**Question.** How does $T$ change with transverse momentum at fixed $E_z$, and at fixed total energy $E$? Find the logarithmic slopes for a thick barrier.

**Answer.** Rewrite the result of (b) as

$$\frac1T-1=\left[\frac{\sinh\kappa d}{2\kappa}\,h\right]^2,\qquad h=\frac{r\kappa^2}{k}+\frac kr .$$

The factor $\sinh(\kappa d)/\kappa$ increases with $\kappa$, as its power series shows.

*Fixed $E_z$.* Here $k$ is constant, so $h$ also increases with $\kappa$. For $r<1$, raising $E_p$ lowers $\kappa$ and therefore raises $T$, for any thickness, as long as $U>0$.

*Fixed $E$.* Now $\kappa^2$ grows by as much as $q^2$, and $k^2$ falls by the same amount. Thus

$$\frac{dh}{d(q^2)}=\frac rk+\frac{r\kappa^2}{2k^3}-\frac1{2rk}=\frac{2r^2+r^2\kappa^2/k^2-1}{2rk}.$$

If $r^2\ge1/2$ this is positive, both factors grow, and $T$ falls. Here $r=0.728$ and $r^2=0.530$, so the condition holds. For smaller $r$ it can fail: as $d\to0$ the first factor becomes constant, and $T$ rises whenever $2r^2+r^2\kappa^2/k^2<1$.

For the slopes, put $x=\beta^2=rU/E_z$. The prefactor $16x/(1+x)^2$ has logarithmic derivative $(1-x)/(1+x)=-g$ with respect to $\ln x$, where $g=(\beta^2-1)/(\beta^2+1)$. Because $\kappa\propto\sqrt U$, also $d(2\kappa d)/dU=\kappa d/U$, where the $d$ after $\kappa$ is the width. Hence

$$\delta\ln T=-g\,\delta\ln x-\frac{\kappa d}{U}\,\delta U .$$

At fixed $E_z$, $\delta U=-(1-r)\,\delta E_p$ and $\delta\ln x=\delta U/U$. At fixed $E$, $U=V_0-E+rE_p$, so $\delta U=r\,\delta E_p$, and $\delta E_z=-\delta E_p$. Therefore

$$\left.\frac{\partial\ln T}{\partial E_p}\right|_{E_z}=\frac{(1-r)(\kappa d+g)}{U},\qquad
\left.\frac{\partial\ln T}{\partial E_p}\right|_{E}=-\frac{r(\kappa d+g)}{U}-\frac g{E_z}.$$

## Part (d)

**Question.** Evaluate $T$ for a Fermi-surface electron with $E_z=0.030$ eV. Compare it with normal incidence at the same $E_z$ and at the same $E$.

**Answer.** The Fermi wave number is $k_F=(3\pi^2n)^{1/3}=0.309$ nm$^{-1}$, so $E_F=\hbar^2k_F^2/2m_w=0.0544$ eV and $E_p=0.0244$ eV. The barrier is lowered by $(1-0.728)\times24.4\approx6.6$ meV, giving $U=0.2134$ eV. Then

$$k=0.2297\ \text{nm}^{-1},\quad \kappa=\sqrt{\frac{0.092\times0.2134}{0.0381}}=0.718\ \text{nm}^{-1},\quad \beta=\frac{0.728\times0.718}{0.2297}=2.28 .$$

The prefactor is 2.170 and $e^{-2\kappa d}=e^{-11.4845}=1.029\times10^{-5}$, so $T=2.23\times10^{-5}$.

As a test of the matching, the differential equation was integrated through smooth interfaces with a hyperbolic-tangent profile of width parameter 0.02 nm. The result differed from the closed formula by $4\times10^{-5}$ of its value, against $2\times10^{-3}$ at 0.08 nm. The difference changes sign between these two widths, so the smaller figure is partly chance; the agreement shown is about $10^{-4}$.

- At the same $E_z$ but $E_p=0$, $T=1.83\times10^{-5}$. Transverse motion raises $T$ by a factor 1.22, in line with the slope: $e^{8.2\times0.0244}=1.22$. With $m_b=0.050\,m_0$ instead, the same change of $E_p$ multiplies $T$ by 0.83, the reversal expected for a lighter barrier mass.
- At the same $E$ but normal incidence, $T=5.37\times10^{-5}$. The oblique electron has only 0.42 of this. Its local slope is $-44$ eV$^{-1}$, about half from the growth of $U$, which acts in both exponent and prefactor, and half from the term $g/E_z$, which is the effect of the smaller $E_z$ on the prefactor when $\beta>1$.

## Part (e)

**Question.** Suppose $\psi'$, rather than $\psi'/m$, is made continuous, with $\kappa$ unchanged. Does $R+T=1$, with $R=|\rho_r|^2$, reveal the error? What happens to $T$?

**Answer.** The algebra of (b) survives with $\beta$ replaced by $\gamma=\kappa/k$. Subtracting its two equations at $z=0$ gives $2\rho_r=-it(\gamma+1/\gamma)S$, so

$$R=\tfrac14(\gamma+1/\gamma)^2S^2\,T=1-T .$$

The sum is 1 and reveals nothing. The local current does. $\mathrm{Im}(\psi^*\psi')$ is now continuous, but it is divided by $m_b$ inside and by $m_w$ outside, so the barrier current is $r=0.728$ times the lead current. Current is not conserved at the interfaces.

For a thick barrier the error is a ratio of prefactors:

$$\frac{T_{\rm wrong}}{T}=\frac1{r^2}\left(\frac{1+\beta^2}{1+\gamma^2}\right)^2 .$$

For the state in (d), $\gamma=0.7178/0.2297=3.12$ and the ratio is 0.62.

## Part (f)

**Question.** Find the zero-temperature conductance per area. How much does the transverse lowering of the barrier contribute, and how far can the number be trusted?

**Answer.** Each transverse mode, with two spins, contributes $(2e^2/h)T$ at energy $E_F$. Replacing the mode sum by $A\int d^2q/(2\pi)^2=(A/4\pi)\int d(q^2)$ gives

$$\frac GA=\frac{2e^2}{h}\,\frac1{4\pi}\int_0^{k_F^2}T\,d(q^2),\qquad \kappa^2=\frac{2m_b}{\hbar^2}(V_0-E_F)+q^2,\quad k^2=k_F^2-q^2 .$$

The result is $G/A=1.30\times10^3$ S/cm², or $A/G=7.7\times10^{-4}$ Ω cm². An explicit sum over the modes of a square 1500 nm wide gives the same value to these digits.

If $V_{\rm eff}$ is replaced by $V_0$ at each $E_z$, the term $q^2$ in $\kappa^2$ becomes $q^2/r$, and $G/A$ drops to $1.14\times10^3$ S/cm². The transverse lowering thus raises the conductance by 14%. The transmission-weighted mean of $E_p$ is 16 meV, below the unweighted $E_F/2=27$ meV, because at fixed $E_F$ tunnelling favours normal incidence. The wrong matching of (e) gives 0.65 of the full conductance.

The parameters resemble a real doped GaAs/AlGaAs structure, but $G$ is a model value. The following changes are made one at a time, relative to the zero-temperature result.

- **Temperature.** At fixed density, $G$ is multiplied by 1.13 at 77 K and by 8.2 at 300 K. At 300 K, 45% of the conductance comes from total energies above $V_0$, so the zero-temperature formula is unsuitable there.
- **Nonparabolic bands.** Take $m_w(E)=m_w(1+E/E_{g,w})$ and $m_b(E)=m_b[1-(V_0-E)/E_{g,b}]$, with rough gaps of 1.5 and 1.9 eV. At the same $k_F$, $G$ is multiplied by 1.49. The mass ratio rises to 0.84, and the transverse gain shrinks from 14% to 7%.
- **Thickness.** A barrier thinner by one monolayer, about 0.28 nm, multiplies $G$ by 1.49.
- **Band bending.** For hard walls a distance $L$ apart, the subband sum $\sum_j(k_F^2-k_j^2)/2\pi$, with $k_j=j\pi/L$, falls short of its integral by $k_F^2/4\pi$ for large $L$. Each wall therefore lacks $n\delta=k_F^2/8\pi$ electrons per area, so $\delta=3\pi/8k_F=3.8$ nm. Linear screening over $\lambda=\sqrt{2\varepsilon E_F/3e^2n}=5.1$ nm, with relative permittivity about 13, lowers the barrier relative to the bulk lead by about $e^2n\delta\lambda/\varepsilon=27$ meV. Applied to the barrier alone, this multiplies $G$ by 2.3. The estimate is rough: it puts all the missing charge at a hard wall, and so overstates the shift. A self-consistent Hartree solution with the finite barrier gives a lowering of about 13 meV, which alone would multiply $G$ by about 1.5. The same charge also makes a potential well in the leads beside the barrier, which raises $G$ further, to about 2.1 times the flat-band value. The rough factor is close only because its two errors nearly cancel.
- **Image force.** Alternating image charges of an electron midway between conducting planes $W=d+2\lambda$ apart give a lowering $e^2\ln2/(4\pi\varepsilon W)\approx4$ meV. Applied to the whole barrier, it multiplies $G$ by 1.14, a slight underestimate because the image lowering is smallest at the midpoint and grows towards the interfaces. This is not the whole many-body correction, because exchange and correlation also lower the electron's energy in the doped lead, by about 12 meV in a local-density estimate. That raises the barrier relative to the lead, and the two effects together would multiply $G$ by about 0.8.

At low temperature the absolute conductance is thus uncertain by at least a factor of about two, more than the transverse correction itself. Interface roughness and impurity scattering, not sized here, also break the conservation of $\mathbf q$ on which that correction rests. The numerical output below lists the values used, apart from the self-consistent Hartree and the exchange-correlation ones.

## Computed values

```
INPUTS (rough typical GaAs / Al0.3Ga0.7As)
lead mass, barrier mass (m0): 0.067, 0.092
mass ratio r, r^2: 0.7283, 0.5304
barrier height (eV), width (nm): 0.250, 8.0
electron density (cm^-3): 1.0e+18
hbar^2/(2 m0) (eV nm^2): 0.038100
Fermi wave vector (1/nm), Fermi energy (eV): 0.3094, 0.05442
ONE STATE ON THE FERMI SURFACE
E_z, E_p (eV): 0.03000, 0.02442
barrier lowering (meV), V_eff (eV): 6.637, 0.24336
U = V_eff - E_z (eV): 0.21336
k, kappa (1/nm): 0.22969, 0.71778
beta, prefactor: 2.2758, 2.1702
2 kappa d, exp(-2 kappa d): 11.4845, 1.0288e-05
T thick-barrier form, T closed: 2.23281e-05, 2.23280e-05
T smooth interfaces 0.02 nm: 2.23289e-05
relative error at 0.08, 0.02 nm: 2.1e-03, 4.1e-05
T same E_z, E_p = 0: 1.83154e-05
gain from E_p at fixed E_z: 1.2191
T same total E, normal incidence: 5.37022e-05
oblique/normal at fixed total E: 0.4158
slopes dlnT/dE_p fixed E_z, fixed E (1/eV): 8.175, -44.453
light barrier mass (m0), T(E_p)/T(0): 0.050, 0.8262
wrong matching: T, T/T_correct: 1.38702e-05, 0.6212
wrong matching: R+T, barrier/lead current: 1.000000, 0.7283
CONDUCTANCE PER AREA, ZERO TEMPERATURE
G/A full (S/cm^2), A/G (ohm cm^2): 1.2992e+03, 7.6968e-04
G/A from mode sum (S/cm^2): 1.2992e+03
quadrature shift, 20 to 60 nodes: 2.2e-15
mean E_p of the current (meV): 16.37
G/A without barrier transverse term (S/cm^2): 1.1431e+03
full / without transverse term: 1.1366
G/A wrong matching (S/cm^2), / full: 8.4115e+02, 0.6474
NEGLECTED EFFECTS
4.2 K: mu (eV), G/G(0), share E>V0: 0.0544, 1.000, 0
77.0 K: mu (eV), G/G(0), share E>V0: 0.0537, 1.127, 8.9e-11
300.0 K: mu (eV), G/G(0), share E>V0: 0.0419, 8.242, 0.45
thermal quadrature shift at 300 K: 2.3e-14
band gaps used, lead and barrier (eV): 1.5, 1.9
nonparabolic masses lead, barrier (m0): 0.0693, 0.0824
nonparabolic r, G/G(parabolic): 0.8412, 1.492
nonparabolic full / without transverse term: 1.0706
one monolayer thinner (nm), G factor: 0.283, 1.493
relative permittivity, screening length (nm): 12.9, 5.09
hard-wall depleted length (nm): 3.81
band bending estimate (meV), G factor: 27.2, 2.34
image lowering estimate (meV), G factor: 4.3, 1.14
```
